# When and why methyl groups lower the ionic permittivity of silica

**Definitions and conventions**

Let $u$ be the column of all ionic displacements in a volume $V$ of a dielectric, and $p$ the dipole moment they induce, electrons included. The dynamic charges are the dipole derivatives

$$Z=\frac{\partial p}{\partial u},\qquad p=Zu,$$

taken at zero macroscopic field. $Z$ has three rows, one for each direction of $p$. The force-constant matrix $K$ is taken under the same condition, so that $\tfrac12u^TKu$ is the energy of a small distortion. Charges are given in units of $e$ and stiffnesses in N/m.

The static relative permittivity is $\varepsilon_s=\varepsilon_\infty+\varepsilon_{\rm ion}$. The first term comes from electrons with the ions held still, the second from ionic displacement. The material is a glass, so its response is averaged over directions. Motion is taken as harmonic.

A simple explanation of methylated low-permittivity films is that a strongly polar Si–O–Si bridge is replaced by weakly polar Si–CH$_3$ groups, and that each vibration contributes in proportion to its squared dynamic charge. This is incomplete in two ways. The squared charge is divided by a stiffness, and methyl groups also take up volume. A solvable network model separates these effects.

**Static response to a field**

In a macroscopic field $E$ the energy is

$$U(u)=\tfrac12u^TKu-E^TZu .$$

The force exerted by the field is therefore $Z^TE$: the dynamic charge is also minus the mixed derivative of energy with respect to displacement and field. A molecular calculation illustrates this. At the RHF/6-31G* level, the methyl group of methylsilane was moved rigidly by $\pm0.02$ Å along the Si–C bond. The difference of dipoles gives a charge of $-0.386\,e$. The mixed difference of energies, in fields of $\pm0.002$ atomic units, gives the same value.

Setting the derivative of $U$ to zero gives

$$Ku=Z^TE,\qquad p=Zu=AE,\qquad A=ZK^{-1}Z^T .$$

A uniform translation costs no energy, so $K^{-1}$ is the inverse with translations removed. Nothing is lost by this: in a neutral system a translation produces no dipole, and the field exerts no net force.

The ionic polarization is $p/V$ and must equal $\varepsilon_0\varepsilon_{\rm ion}E$. With the directional average $\alpha=\tfrac13\operatorname{tr}A$,

$$\varepsilon_{\rm ion}=\frac{\alpha}{\varepsilon_0V}=\frac{\operatorname{tr}(ZK^{-1}Z^T)}{3\varepsilon_0V}.$$

When charges are expressed in units of $e$, a factor $e^2$ multiplies the right-hand side. No mass appears.

**What one mode contributes**

To resolve this response into vibrations, let $M$ be the diagonal mass matrix and put $v=M^{1/2}u$. Multiplying $Ku=Z^TE$ by $M^{-1/2}$ gives

$$Dv=M^{-1/2}Z^TE,\qquad D=M^{-1/2}KM^{-1/2}.$$

The orthonormal eigenvectors $e_m$ of $D$ have eigenvalues $\omega_m^2$. Expand $v=\sum_mc_me_m$ and define the mode charge $Z_m=ZM^{-1/2}e_m$, a three-component vector. Projection on $e_m$ gives $\omega_m^2c_m=Z_m\cdot E$. Since $p=ZM^{-1/2}v=\sum_mZ_mc_m$,

$$A=\sum_m\frac{Z_mZ_m^T}{\omega_m^2},\qquad
\varepsilon_{\rm ion}=\frac{1}{3\varepsilon_0V}\sum_m\frac{|Z_m|^2}{\omega_m^2},$$

where the sum leaves out translations. Masses change the individual terms but not their sum.

Each mode thus contributes its squared charge divided by its squared frequency. A soft mode of modest charge can outweigh a stiff mode of large charge.

**Fewer springs alone cannot lower the permittivity**

Consider the largest value over $u$ of the negative energy:

$$G(E)=\max_u\left[E^TZu-\tfrac12u^TKu\right].$$

At the maximum $Ku=Z^TE$, so $u^TKu=E^TZu$ and

$$G(E)=\tfrac12E^TZu=\tfrac12E^TAE .$$

Now weaken or cut springs while keeping every charge. The elastic energy of each displacement falls or stays the same, so the bracket rises or stays the same for every $u$. Its maximum cannot fall. Hence $A$ cannot decrease in any direction.

A less connected network is therefore not, for that reason, a network of lower permittivity. If no spring is stiffened, any lowering at fixed volume has to come from a change of the charges, and that change must outweigh the softening.

**Bridges and terminal groups**

Let every bond $b$ join a silicon atom to a group $X$, either oxygen or a rigid methyl. With $\Delta_b=u_X-u_{\rm Si}$, give the bond an energy $\tfrac12\Delta_b^Tk_b\Delta_b$ and a dipole $q_b\Delta_b$. The symmetric tensors $k_b$ and $q_b$ have one value along the bond and another across it. The springs across a bond hold its direction in space, so they resist even a rotation of a whole structural unit. Real bending forces depend on the angles between bonds and resist such rotations much less. The model therefore leaves out soft rotations. Each bond is neutral, since equal and opposite charges sit at its ends. Then

$$G=\max_u\sum_b\left[E^Tq_b\Delta_b-\tfrac12\Delta_b^Tk_b\Delta_b\right].$$

Two bounds follow. If every $\Delta_b$ could be chosen freely, each bond would reach $\tfrac12E^Tq_bk_b^{-1}q_bE$. Real displacements are constrained, because an oxygen belongs to two bonds and a silicon to four, so

$$\alpha\le\frac13\sum_b\operatorname{tr}(q_bk_b^{-1}q_b).$$

If instead the silicon frame is held rigid, an oxygen has $\Delta_1=\Delta_2=u_{\rm O}$. It then responds with the summed tensors $Q=q_1+q_2$ and $K_{\rm O}=k_1+k_2$. This is one admissible set of displacements, so it cannot exceed the maximum:

$$\alpha\ge\frac13\sum_{\rm O}\operatorname{tr}(QK_{\rm O}^{-1}Q)+\frac13\sum_{\rm CH_3}\operatorname{tr}(q_Mk_M^{-1}q_M).$$

A methyl group belongs to one bond. Whatever its silicon does, its own displacement can still make $\Delta_b$ optimal. In this model its contribution is therefore independent of the rest of the network:

$$\alpha_M=\tfrac13\operatorname{tr}(q_Mk_M^{-1}q_M).$$

Replacing one bridging oxygen leaves two silicon atoms each with a free valence, so two methyls are needed. Let $\alpha_0$ be the response of the original network, $\alpha_{\rm str}$ that of the network with the chosen bridges stripped out, and $N_M$ the number of methyls. The new response is $\alpha_{\rm str}+N_M\alpha_M$. At fixed volume the replacement lowers $\varepsilon_{\rm ion}$ if and only if

$$\alpha_0-\alpha_{\rm str}>N_M\alpha_M .$$

**The limit of straight bridges**

If a bridge is straight, its two bonds have the same tensors, so $Q=2q$ and $K_{\rm O}=2k$. Then

$$QK_{\rm O}^{-1}Q=2q\,(2k)^{-1}\,2q=2qk^{-1}q,$$

which is the free response of its two bonds. The lower and upper bounds coincide, and the bridges contribute additively. The criterion reduces to a comparison of one bond with another:

$$\operatorname{tr}(q_{\rm O}k_{\rm O}^{-1}q_{\rm O})>\operatorname{tr}(q_Mk_M^{-1}q_M),$$

where $q_{\rm O}$ and $k_{\rm O}$ refer to one Si–O bond. If methyl had the charges of the Si–O bond and softer springs, the replacement would raise the permittivity.

**A silica-like network**

The example is a periodic cell of 8 silicon and 16 oxygen atoms with diamond connectivity and Si–O–Si angles of 145°. The direction in which each bridge bends away from its Si–Si axis is drawn at random once and then kept; other draws change the response by a few percent. Its parameters are round numbers:

- Si–O bond: 400 N/m and $-1.10\,e$ along, 50 N/m and $-0.65\,e$ across.
- Si–CH$_3$ bond: 300 N/m and $-0.60\,e$ along, 30 N/m and $-0.30\,e$ across.

One bridge with its silicon neighbours held shows where the response lies. Each bond makes an angle of $17.5^\circ$ with the Si–Si axis, and $\cos^2 17.5^\circ=0.910$. The summed charges and stiffnesses along the Si–Si axis, the bisector of the bond angle and the normal to the Si–O–Si plane are

$$\begin{aligned}
|Q|&=2(0.65+0.45\times0.910)=2.12, & K_{\rm O}&=2(50+350\times0.910)=737,\\
|Q|&=2(0.65+0.45\times0.090)=1.38, & K_{\rm O}&=2(50+350\times0.090)=163,\\
|Q|&=2\times0.65=1.30, & K_{\rm O}&=2\times50=100.
\end{aligned}$$

The quotients $Q^2/K_{\rm O}$ are 6.1, 11.7 and 16.9 in units of $10^{-3}\,e^2$ m/N. With these parameters the direction with the largest charge contributes least, because it is by far the stiffest. The order depends on the parameters: the molecular oxygen treated below gives 6.9, 4.8 and 8.1. One third of the sum is 11.6, and sixteen bridges give the lower bound of 185 in the same units. The upper bound is 213, and the full network gives $\alpha_0=199.7$.

At 22 silicon atoms per nm$^3$ the cell volume is $8/n_{\rm Si}$, so

$$\varepsilon_{\rm ion}=\frac{0.1997\,(1.602\times10^{-19})^2\,(22\times10^{27})}{8\,(8.854\times10^{-12})}=1.59 .$$

The modes tell the same story. Those above 900 cm$^{-1}$ hold 74% of the mass-weighted squared charge but supply 0.50 of the permittivity. Those below 600 cm$^{-1}$ hold 22% and supply 1.03. The modes with the strongest charges supply a much smaller share of the static response than of the squared charge. How much smaller depends on the chosen charges; a larger charge along the bond brings the two bands closer to equal.

**The replacement, at fixed and at changed volume**

Four bridges are now replaced by eight methyls, one on each silicon. The composition becomes SiO$_{1.5}$CH$_3$, that of methylsilsesquioxane. Results are averages over the 24 placements that give each silicon one methyl; individual placements lie within about 1% of the mean.

Stripping the four bridges lowers $\alpha$ from 199.7 to 153.0, a loss of 46.7. One methyl contributes

$$\alpha_M=\frac13\left(\frac{0.60^2}{300}+2\,\frac{0.30^2}{30}\right)=2.4\times10^{-3}\ e^2\,\text{m/N},$$

so eight return 19.2. The balance is $153.0+19.2=172.2$. With the silicon density held at its silica value, $\varepsilon_{\rm ion}$ falls from 1.59 to 1.37, or by 14%. In the straight-bridge limit the fall would be similar: the two upper bounds, 178.6 and 212.5, have the ratio 0.84.

The methyl response scales as the square of its charges. The lowering would vanish if these were multiplied by $\sqrt{46.7/19.2}=1.56$, which means $-0.94\,e$ along the bond and $-0.47\,e$ across it.

Methyl groups also hold the network apart. With 12 silicon atoms per nm$^3$,

$$\frac{\varepsilon_{\rm film}}{\varepsilon_{\rm silica}}=\frac{172.2}{199.7}\times\frac{12}{22}=0.862\times0.545=0.470,$$

where both permittivities are the ionic parts. The film then has $\varepsilon_{\rm ion}=0.75$. Measured by logarithms, 80% of the reduction comes from dilution and 20% from the weaker response per silicon. In this model the loss of polar bridges contributes to the lowering, but less than dilution does.

The opposite case is an oxygen that loses one of its two springs and keeps its charges. Doing this to the same 24 sets of four bridges, with one spring lost at each of the four silicon atoms of one sublattice, raises the response by 49% on average at fixed volume. The size of the rise depends on which springs are cut. The same number of bridges has been broken as in the methyl film, and the permittivity has gone up.

**Is the bridge really the more polar unit?**

The charges above were chosen, so the premise needs separate support. RHF/6-31G* calculations on disiloxane and methylsilane, at fixed unoptimized geometries, provide it. The bridging oxygen has charges of $-2.66$, $-0.89$ and $-0.85\,e$ along the axis, bisector and normal. The rigid methyl has $-0.39\,e$ along its bond and $-0.25\,e$ across it. The summed squares are $8.6\,e^2$ for one oxygen and $0.55\,e^2$ for two methyls.

That ratio of about 16 overstates the difference in static response. Dividing each squared charge by its stiffness, with the neighbouring groups held, and averaging over the three directions gives 6.6 for the oxygen and 1.65 for two methyls, in $10^{-3}\,e^2$ m/N. The ratio is 4. Here the methyl is moved without being turned; letting it tilt as well would add to its response and lower the ratio somewhat. The model's corresponding values, 11.6 and 4.8, have a ratio of 2.4, so the model is less favourable to the replacement than these molecules are.

The molecular charges omit electron correlation and the local field of a solid. The latter can be estimated. For $n$ polarizable units per volume in a cubic environment, the field at a unit is $E+P/3\varepsilon_0$. At $E=0$ a displacement $u$ gives

$$P=nZ_{\rm mol}u+n\alpha_{\rm el}\frac{P}{3\varepsilon_0}.$$

The Clausius–Mossotti relation, $n\alpha_{\rm el}/3\varepsilon_0=(\varepsilon_\infty-1)/(\varepsilon_\infty+2)$, then yields $P=nZ_{\rm mol}u\,(\varepsilon_\infty+2)/3$. For $\varepsilon_\infty=1.9$ the factor is 1.3. With this factor alone, the methyl charges become about $-0.50$ and $-0.33\,e$, smaller in size than the model's break-even values. The effect of correlation is not estimated here.

**Comparison with real films**

With chosen electronic permittivities of 2.1 and 1.9, the static values are 3.69 for the silica model and 2.65 for the film. Real silica is roughly 3.9, and dense methylsilsesquioxane films are roughly 2.7 to 2.9. The model is thus in the right region but somewhat low, and its parameters were not fitted to either material.

One assumption with a sizeable effect is that charges and stiffnesses stay fixed as the film becomes dilute. A weaker local field reduces the charges and stiffens the polar modes. To estimate this, write $f(\varepsilon)=(\varepsilon-1)/(\varepsilon+2)$. By the Clausius–Mossotti relation $f$ is proportional to the polarizability per volume, in which electronic and ionic parts add. The ionic polarizability per volume, now defined with respect to the local field, is assumed to fall by the same ratio 0.470 as before. The ionic part of $f$ in silica is $f(3.69)-f(2.1)=0.205$. Scaling it by 0.470 and adding $f(1.9)=0.231$ gives 0.327. Inverting with $\varepsilon=(1+2f)/(1-f)$ gives 2.46, hence $\varepsilon_{\rm ion}=0.56$ instead of 0.75. This correction of about one quarter deepens the total lowering. It also acts at fixed volume, where it gives 1.30 instead of 1.37, so the share due to dilution stays near 80%.

Soft rotations of structural units, which the model leaves out, could raise the response of a film with fewer bridges; their size is not estimated here. Hydrogen motion inside the methyls, estimated from the molecular charges and stiffnesses, adds only about 0.01. Absorbed water matters more. Process damage that removes methyl groups can make a film take up moisture. For a number density $n_w$ of freely turning dipoles $\mu$, the added permittivity, without local-field corrections, is $n_w\mu^2/(3\varepsilon_0k_BT)$. With 0.5 molecules per nm$^3$, a rough dipole of 1.9 D and 300 K, this is 0.18, comparable with the 0.22 gained by the replacement at fixed volume. Water bound to the network would turn less freely.

Within this model, methyl substitution lowers the ionic permittivity at fixed volume when the lost bridge response exceeds that of the added methyls. Expansion of the network lowers it further, provided the network does not soften enough to offset the dilution and the space gained stays free of polar molecules. The computed values are collected in the numerical output below.

## Computed results

```
RHF/6-31G*, fixed geometries, isolated molecules
Si-O, Si-H, Si-C, C-H lengths (angstrom): 1.63 1.48 1.87 1.09
Si-O-Si angle, molecule and network: 145 deg
O charge: Si-Si axis, bisector, normal (e): -2.663 -0.894 -0.845
O stiffness, same directions (N/m): 1029 166 88
CH3 charge: across, across, along Si-C (e): -0.251 -0.251 -0.386
CH3 stiffness, same directions (N/m): 62 62 340
CH3 charge along, from energies: -0.386 e
Sum of squared charges, O: 8.606 e^2
Sum of squared charges, two CH3: 0.551 e^2
Clamped alpha, molecular O: 6.60 e^2 mm/N
Clamped alpha, two molecular CH3: 1.65 e^2 mm/N
Network model, round parameters
Si-O bond k along, across (N/m): 400 50
Si-O bond q along, across (e): -1.10 -0.65
Si-CH3 bond k along, across (N/m): 300 30
Si-CH3 bond q along, across (e): -0.60 -0.30
Si density, silica and film (1/nm^3): 22 12
Electronic permittivity, silica and film: 2.1 1.9
Silica mode range: 188 to 1096 1/cm
Band 0-600 1/cm: squared-charge share 22.1 %, eps_ion 1.032
Band 600-900 1/cm: squared-charge share 3.7 %, eps_ion 0.059
Band 900-2000 1/cm: squared-charge share 74.2 %, eps_ion 0.501
Alpha per cell, silica: 199.70 e^2 mm/N
Its lower and upper bounds (e^2 mm/N): 184.95 212.53
Alpha per cell, 4 bridges stripped: 153.03 e^2 mm/N
Alpha of one methyl: 2.400 e^2 mm/N
Alpha per cell, methyl film: 172.23 e^2 mm/N
Its mean lower and upper bounds (e^2 mm/N): 157.91 178.60
Range over 24 placements (e^2 mm/N): 170.54 173.81
eps_ion, silica: 1.592
eps_ion, methyl film at silica Si density: 1.373
eps_ion, methyl film at film Si density: 0.749
Static permittivity, silica: 3.69
Static permittivity, film: 2.65
Response per Si, film/silica: 0.862
Si density, film/silica: 0.545
Dilution share of log reduction: 80.4 %
Break-even factor on methyl charges: 1.559
Break-even methyl q along, across (e): -0.935 -0.468
Dangling O, charge kept: response/silica 1.491
Neglected effects, film
eps_ion with local-field feedback: 0.558
Added eps, methyl H motion: 0.0067
Water: 0.5 1/nm^3, 1.9 D, 300 K
Added eps, freely turning water: 0.183
```
